**Finite-size velocity shift of a periodic KPZ interface**

The program tests the result v(L) − v(∞) = −λD/(2νL), where ν is the smoothing coefficient, λ/2 multiplies the squared slope, 2D is the noise covariance and L is the ring length. It asserts symbolically, on a five-site ring, that the Gaussian slope density is stationary for the conserving lattice nonlinearity and not for the central-difference square. Gaussian slope covariances computed from a pseudoinverse give the same size shift of the mean for three quadratic forms with different bulk values. Only for the conserving form is this Gaussian average also the stationary one at finite λ. Simulations of the nonlinear equation with 4 and 12 sites give a velocity difference of 0.1652 ± 0.0010, against the predicted 0.1667. The stationary states of single-step growth rings, found from their Markov generators, agree with the predicted leading shift for negative λ. For a 10 nm model strip of alumina deposition the output shows a shift of −2.35×10⁻⁴ nm/cycle, or −0.24 % of the growth per cycle. The program also sizes the flat-start transient, the quartic term of a single slope, binomial noise from independently filled sites and, in linear theory, growth in whole cycles.

## Numerical check

```python
"""
Result under test: for a periodic one-dimensional KPZ interface
    dh/dt = v0 + nu h_xx + (lam/2) h_x^2 + eta,  <eta eta'> = 2 D delta delta,
the stationary velocity on a ring of length L without mean tilt differs from
that of the infinite interface, for the conserving lattice form below, by
    - lam D / (2 nu L).
Symbols: a lattice spacing, n number of sites (L = n a), u_i = (h_{i+1}-h_i)/a,
sigma2 = D/(nu a) variance of a slope on the infinite lattice.
Reduced units in the simulations: a = nu = D = 1.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import null_space

rng = np.random.default_rng(12345)


# ---------- stationarity of the Gaussian density, symbolically ----------
def fokker_planck_residual(form, n=5):
    h = sp.symbols("h0:%d" % n)
    nu, D, lam, a = sp.symbols("nu D lam a", positive=True)
    u = [(h[(i + 1) % n] - h[i]) / a for i in range(n)]
    action = nu * a / (2 * D) * sum(s**2 for s in u)
    total = 0
    for i in range(n):
        drift = nu * (u[i] - u[i - 1]) / a + lam / 2 * form(u[i], u[i - 1])
        slope_S = sp.diff(action, h[i])
        total += sp.diff(drift, h[i]) - drift * slope_S
        total -= D / a * (slope_S**2 - sp.diff(slope_S, h[i]))
    return sp.expand(total)


def conserving(p, q):
    return (p**2 + p * q + q**2) / 3


def central(p, q):
    return (p + q)**2 / 4


assert fokker_planck_residual(conserving) == 0
assert fokker_planck_residual(central) != 0


# ---------- slope covariance from the height stiffness matrix ----------
def ring_laplacian(n):
    one = np.eye(n)
    return 2 * one - np.roll(one, 1, axis=0) - np.roll(one, -1, axis=0)


def slope_covariance(n, nu, D, a):
    stiffness = nu / (D * a) * ring_laplacian(n)
    gradient = (np.roll(np.eye(n), 1, axis=1) - np.eye(n)) / a
    return gradient @ np.linalg.pinv(stiffness, rcond=1e-10) @ gradient.T


# weights (local square, neighbour product) of three quadratic forms
forms = {"conserving": (2 / 3, 1 / 3), "central": (1 / 2, 1 / 2),
         "one-sided": (1.0, 0.0)}
bulk = {}
for name, (w_same, w_next) in forms.items():
    means = []
    for n in (10, 20):
        C = slope_covariance(n, 1.0, 1.0, 1.0)
        means.append(w_same * C[0, 0] + w_next * C[0, 1])
    assert abs((means[1] - means[0]) - (1 / 10 - 1 / 20)) < 1e-10
    bulk[name] = 2 * means[1] - means[0]      # removes the 1/n part
    assert abs(bulk[name] - w_same) < 1e-10

# a mean tilt m adds lam m^2/2; averaging over the tilt of independent slopes
sample = rng.standard_normal((200000, 10))
tilt_variance = np.mean(sample.mean(axis=1)**2)
assert abs(tilt_variance - 1 / 10) < 0.002    # about six standard errors

# ---------- smooth and sharp cutoffs of the mode sum ----------
ring, smooth_len = 10.0, 0.5
index = np.arange(1, 400)
k_modes = 2 * np.pi * index / ring
mode_sum = 2 * np.sum(np.exp(-(k_modes * smooth_len)**2)) / ring
k_fine = np.linspace(-40, 40, 80001)
integral = np.sum(np.exp(-(k_fine * smooth_len)**2)) * (k_fine[1] - k_fine[0])
smooth_shift = ring * (mode_sum - integral / (2 * np.pi))
assert abs(smooth_shift + 1) < 1e-8
sharp_shift = []
for ratio in (20, 21):                        # ring length / (pi / cutoff)
    count = 2 * np.sum(index <= ratio / 2)
    sharp_shift.append(float(count - ratio))
assert abs(sharp_shift[0] - sharp_shift[1]) > 0.5


# ---------- simulation of the full nonlinear equation ----------
def linear_step(n, dt):
    k2, V = np.linalg.eigh(ring_laplacian(n))
    k2[0] = 0.0
    amp = np.zeros(n)   # uniform noise has zero mean and is left out
    amp[1:] = np.sqrt((1 - np.exp(-2 * k2[1:] * dt)) / k2[1:])
    return (V * np.exp(-k2 * dt)) @ V.T, (V * amp) @ V.T


def growth(h, lam):
    u = np.roll(h, -1, axis=0) - h
    b = np.roll(u, 1, axis=0)
    return lam / 6 * (u * (u + b) + b * b)


def simulate(n, lam, t_start, t_end, dt, copies):
    """Mean height gained between t_start and t_end from a flat start."""
    h = np.zeros((n, copies))
    relax, kick = linear_step(n, dt / 2)
    first = np.zeros(copies)
    for step in range(int(round(t_end / dt))):
        if step == int(round(t_start / dt)):
            first = h.mean(axis=0)
        h = relax @ h + kick @ rng.standard_normal((n, copies))
        if step == 0:
            relax, kick = linear_step(n, dt)
        g1 = growth(h, lam)
        g2 = growth(h + dt / 2 * g1, lam)
        g3 = growth(h + dt / 2 * g2, lam)
        g4 = growth(h + dt * g3, lam)
        h = h + dt / 6 * (g1 + 2 * g2 + 2 * g3 + g4)
    gain = h.mean(axis=0) - first
    return gain.mean(), gain.std() / np.sqrt(copies)


lam_test, sim = 2.0, {}
for n in (4, 12):
    gain, err = simulate(n, lam_test, 20.0, 60.0, 0.05, 4000)
    sim[n] = (gain / 40, err / 40, lam_test / 2 * (2 / 3 - 1 / n))
    # five standard errors plus a small allowance for the time step
    assert abs(sim[n][0] - sim[n][2]) < 5 * sim[n][1] + 0.002
sim_diff = sim[12][0] - sim[4][0]
pred_diff = lam_test / 2 * (1 / 4 - 1 / 12)
diff_err = np.hypot(sim[4][1], sim[12][1])
assert abs(sim_diff - pred_diff) < 5 * diff_err + 0.002
assert diff_err < 0.05 * pred_diff


# ---------- single-step growth model: exact stationary state ----------
def single_step_velocity(n):
    states = [s for s in itertools.product((-1, 1), repeat=n) if sum(s) == 0]
    where = {s: i for i, s in enumerate(states)}
    rates = np.zeros((len(states), len(states)))
    minima = np.zeros(len(states))
    for s, i in where.items():
        for j in range(n):
            if s[j - 1] == -1 and s[j] == 1:  # a local minimum is filled
                new = list(s)
                new[j - 1], new[j] = 1, -1
                rates[where[tuple(new)], i] += 1
                rates[i, i] -= 1
                minima[i] += 1
    p = null_space(rates)[:, 0]
    p = p / p.sum()
    return 2 * float(p @ minima) / n


def product_velocity(m):
    return 2 * (1 - m) / 2 * (1 + m) / 2


step_m = 0.01
lam_ss = (product_velocity(step_m) - 2 * product_velocity(0)
          + product_velocity(-step_m)) / step_m**2
pred_ss = -lam_ss * 1.0 / 2                   # slope variance is one
v_ss = {n: single_step_velocity(n) for n in (6, 8, 10)}
for n, v in v_ss.items():
    assert abs((n - 1) * (v - product_velocity(0)) - pred_ss) < 1e-8

# ---------- worked example: alumina deposition in a periodic strip ----------
v0, density, molar = 0.1, 3.0, 101.96         # nm/cycle, g/cm3, g/mol
width, a, n, nu, cycles = 2.0, 0.5, 20, 0.03, 1000
L = n * a
lam = v0
omega = molar / density / constants.N_A * 1e21          # nm3
D = v0 * omega / (2 * width)
sigma2 = D / (nu * a)
shift = -lam * D / (2 * nu * L)
C = slope_covariance(n, nu, D, a)
v_ring = lam / 2 * (2 / 3 * C[0, 0] + C[0, 1] / 3)
v_bulk = lam / 2 * 2 / 3 * sigma2
assert abs(v_ring - v_bulk - shift) < 1e-9 * abs(v_bulk)
heights = np.linalg.pinv(nu / (D * a) * ring_laplacian(n), rcond=1e-10)
rough = np.sqrt(heights[0, 0])
assert abs(rough**2 / (D * L / (12 * nu)) - 1) < 0.01   # lattice correction
relax_time = L**2 / (4 * np.pi**2 * nu)

# flat-start loss: linear formula against the full nonlinear simulation
loss_formula = lam * D * a * (n - 1)**2 / (48 * nu**2 * n)
lam_red = lam * np.sqrt(sigma2) * a / nu
t_red = 40.0
gain, err = simulate(n, lam_red, 0.0, t_red, 0.1, 8000)
height_unit = a * np.sqrt(sigma2)
loss_sim = (lam_red / 2 * (2 / 3 - 1 / n) * t_red - gain) * height_unit
loss_err = err * height_unit
# the formula omits nonlinear relaxation, a correction of order ten percent
assert abs(loss_sim - loss_formula) < 0.15 * loss_formula + 4 * loss_err

# quartic term of v0 sqrt(1+u^2), Gaussian slopes
quartic = -lam / 8 * 3 * (C[0, 0]**2 - sigma2**2)
# limited sites per cycle: binomial instead of Poisson arrival
coverage = v0 / omega**(1 / 3)


# growth in whole cycles: iterate the slope covariance cycle by cycle
def cycle_variance(n_sites):
    lap = ring_laplacian(n_sites)
    M = np.eye(n_sites) - nu / a**2 * lap
    Q = 2 * D / a**3 * lap
    cov = np.zeros((n_sites, n_sites))
    for _ in range(4000):
        cov = M @ cov @ M.T + Q
    return cov[0, 0]


var10, var20 = cycle_variance(10), cycle_variance(20)
cycle_ratio = (var20 - var10) / (sigma2 * (1 / 10 - 1 / 20))
cycle_bulk = (2 * var20 - var10) / sigma2
assert abs(cycle_ratio - 1) < 1e-6

# ---------- printed results ----------
print("TESTS (reduced units a = nu = D = 1)")
for name, value in bulk.items():
    print(f"bulk mean square slope, {name} form: {value:.4f}")
print(f"tilt variance, 10 independent slopes: {tilt_variance:.4f}")
print(f"smooth cutoff: L x shift of mean square slope = {smooth_shift:.6f}")
print(f"sharp cutoff, L/a = 20 and 21: {sharp_shift[0]:.1f}, {sharp_shift[1]:.1f}")
print(f"simulation nonlinearity lambda = {lam_test:.1f}")
for size, (v, e, p) in sim.items():
    print(f"N = {size}: simulated v = {v:.4f} +- {e:.4f}, formula {p:.4f}")
print(f"v(12)-v(4): simulated {sim_diff:.4f} +- {diff_err:.4f}, "
      f"formula {pred_diff:.4f}")
print(f"single-step model: lambda = {lam_ss:.4f}, predicted L x shift "
      f"= {pred_ss:.4f}")
for size, v in v_ss.items():
    print(f"single-step ring L = {size}: v = {v:.6f}, L x shift = "
          f"{size * (v - product_velocity(0)):.4f}")
print("EXAMPLE: alumina deposition, periodic strip")
print(f"growth per cycle v0 = lambda = {v0:.3f} nm/cycle")
print(f"film density = {density:.1f} g/cm3, molar mass = {molar:.2f} g/mol")
print(f"volume of a formula unit = {omega:.5f} nm3")
print(f"strip length L = {L:.1f} nm, width = {width:.1f} nm")
print(f"lattice spacing a = {a:.2f} nm, sites N = {n}")
print(f"smoothing nu = {nu:.3f} nm2/cycle")
print(f"noise D = {D:.4e} nm3/cycle")
print(f"D/nu = {D / nu:.5f} nm")
print(f"bulk slope variance = {sigma2:.5f}, rms slope = {np.sqrt(sigma2):.4f}")
print(f"stationary rms roughness = {rough:.4f} nm")
print(f"bulk excess velocity = {v_bulk:.4e} nm/cycle")
print(f"ring excess velocity = {v_ring:.4e} nm/cycle")
print(f"velocity shift = {shift:.4e} nm/cycle")
print(f"shift / growth per cycle = {100 * shift / v0:.4f} %")
for length in (5.0, 20.0, 40.0):
    print(f"shift at L = {length:.0f} nm: "
          f"{-lam * D / (2 * nu * length):.4e} nm/cycle")
print(f"stationary velocity shift x {cycles} cycles = {shift * cycles:.4f} nm")
print("NEGLECTED EFFECTS")
print(f"slowest relaxation time along strip = {relax_time:.1f} cycles")
print(f"continuum estimate of relaxation time across periodic width = "
      f"{width**2 / (4 * np.pi**2 * nu):.2f} cycles")
print(f"reduced nonlinearity of example = {lam_red:.4f}")
print(f"flat-start loss, linear formula = {loss_formula:.4f} nm")
print(f"flat-start loss, simulation = {loss_sim:.4f} +- {loss_err:.4f} nm")
print(f"flat-start loss / shift loss = "
      f"{100 * loss_formula / abs(shift * cycles):.1f} %")
print(f"quartic term of a single slope / shift = {100 * quartic / shift:.1f} %")
print(f"site coverage per cycle = {coverage:.3f}, "
      f"binomial noise factor = {1 - coverage:.3f}")
print(f"whole cycles: bulk slope variance factor = {cycle_bulk:.4f}")
print(f"whole cycles, linear theory: size-shift factor = {cycle_ratio:.6f}")
print("ALL CHECKS PASSED")
```

Output:

```
TESTS (reduced units a = nu = D = 1)
bulk mean square slope, conserving form: 0.6667
bulk mean square slope, central form: 0.5000
bulk mean square slope, one-sided form: 1.0000
tilt variance, 10 independent slopes: 0.1000
smooth cutoff: L x shift of mean square slope = -1.000000
sharp cutoff, L/a = 20 and 21: 0.0, -1.0
simulation nonlinearity lambda = 2.0
N = 4: simulated v = 0.4171 +- 0.0006, formula 0.4167
N = 12: simulated v = 0.5823 +- 0.0008, formula 0.5833
v(12)-v(4): simulated 0.1652 +- 0.0010, formula 0.1667
single-step model: lambda = -1.0000, predicted L x shift = 0.5000
single-step ring L = 6: v = 0.600000, L x shift = 0.6000
single-step ring L = 8: v = 0.571429, L x shift = 0.5714
single-step ring L = 10: v = 0.555556, L x shift = 0.5556
EXAMPLE: alumina deposition, periodic strip
growth per cycle v0 = lambda = 0.100 nm/cycle
film density = 3.0 g/cm3, molar mass = 101.96 g/mol
volume of a formula unit = 0.05644 nm3
strip length L = 10.0 nm, width = 2.0 nm
lattice spacing a = 0.50 nm, sites N = 20
smoothing nu = 0.030 nm2/cycle
noise D = 1.4109e-03 nm3/cycle
D/nu = 0.04703 nm
bulk slope variance = 0.09406, rms slope = 0.3067
stationary rms roughness = 0.1977 nm
bulk excess velocity = 3.1353e-03 nm/cycle
ring excess velocity = 2.9002e-03 nm/cycle
velocity shift = -2.3515e-04 nm/cycle
shift / growth per cycle = -0.2352 %
shift at L = 5 nm: -4.7030e-04 nm/cycle
shift at L = 20 nm: -1.1758e-04 nm/cycle
shift at L = 40 nm: -5.8788e-05 nm/cycle
stationary velocity shift x 1000 cycles = -0.2352 nm
NEGLECTED EFFECTS
slowest relaxation time along strip = 84.4 cycles
continuum estimate of relaxation time across periodic width = 3.38 cycles
reduced nonlinearity of example = 0.5112
flat-start loss, linear formula = 0.0295 nm
flat-start loss, simulation = 0.0304 +- 0.0009 nm
flat-start loss / shift loss = 12.5 %
quartic term of a single slope / shift = -13.8 %
site coverage per cycle = 0.261, binomial noise factor = 0.739
whole cycles: bulk slope variance factor = 1.1471
whole cycles, linear theory: size-shift factor = 1.000000
ALL CHECKS PASSED
```
